# Interference factor for Gaussian boundary spacings: response of a twinned line

## Result

Parallel boundaries with nearly equal spacings reflect an electron wave with correlated phases. The backscattering rate is then the rate for independent boundaries times an interference factor. The statements below rest on four premises.

- Free electrons of mass $m$, charge $-e$ and density $n=k_F^3/3\pi^2$ form a degenerate gas with Fermi wave number $k_F$ and Fermi velocity $v_F=\hbar k_F/m$.
- The boundaries are $N$ planes normal to $x$, with potential $V=S\sum_p\delta(x-x_p)$. Successive spacings are independent Gaussian variables, taken on the whole real axis, with mean $D$ and standard deviation (spread) $s>0$. The limit $N\to\infty$ is taken.
- The boundaries scatter plane waves in first Born order, and the rate is averaged over the spacings.
- All other scattering acts independently of the boundaries, with a constant relaxation time $\tau_0$ and mean free path $\ell=v_F\tau_0$. The electric field is weak and lies along $x$.

**Backscattering rate.** Write $k=|k_x|>0$ and, on the Fermi surface, $\mu=k/k_F$. The rate of the transition $k_x\to-k_x$ is

$$W=\frac{mS^2}{\hbar^3kD}\,F=\frac{v_F\,b}{\mu D}\,F,\qquad b=\left(\frac{mS}{\hbar^2k_F}\right)^2. \tag{1}$$

The prefactor is the frequency $v_F\mu/D$ at which an electron meets planes, times the Born reflection probability $b/\mu^2$ of one plane. The interference factor is

$$F=\frac{1-e^{-4k^2s^2}}{1+e^{-4k^2s^2}-2e^{-2k^2s^2}\cos 2kD}=\frac{\sinh u}{\cosh u-\cos\theta}, \tag{2}$$

with the damping $u=2k^2s^2$ and the phase $\theta=2kD$. It obeys

$$\tanh\frac u2\le F\le\coth\frac u2,\qquad \frac1{2\pi}\int_0^{2\pi}F\,d\theta=1, \tag{3}$$

where the integral is taken at fixed $u$. The upper bound is reached when $\theta$ is an even multiple of $\pi$ (constructive interference), the lower when it is an odd multiple (destructive interference). Both bounds tend to one for large $ks$, and so does $F$.

**Resistivity.** Let $\rho_0=m/(ne^2\tau_0)$ be the resistivity without boundaries, $\Delta\rho=\rho-\rho_0$ the excess due to them, and $\eta=\Delta\rho/\rho_0$. Then

$$\frac1{1+\eta}=3\int_0^1\mu^2w\,d\mu,\qquad w=\frac1{1+\alpha F/\mu},\qquad \alpha=\frac{2\ell b}{D}. \tag{4}$$

The *phase-averaged* excess $\bar\eta$ is defined by replacing $w$, at each $\mu$, by its mean over $\theta$ at fixed $u$. It is

$$\bar\eta=\frac{G}{1-G},\qquad G=3\alpha\int_0^1\frac{\mu^2\,d\mu}{\sqrt Q},\qquad Q=\mu^2+2\alpha\mu\coth u+\alpha^2, \tag{5}$$

with $u=2k_F^2s^2\mu^2$.

**Rule A (spread).** At fixed $\alpha$ and $k_F$, $\bar\eta$ rises with $s$. Its limit is the value $\eta_\infty$ for $F=1$, given by

$$\frac1{1+\eta_\infty}=1-\frac32\alpha+3\alpha^2-3\alpha^3\ln\left(1+\frac1\alpha\right). \tag{6}$$

**Rule B (strength).** At fixed $F$, the exponent $\gamma=\partial\ln\eta/\partial\ln\alpha$ lies strictly between 0 and 1. The same holds for $\bar\gamma=\partial\ln\bar\eta/\partial\ln\alpha$. Multiplying $\alpha$ by $c>1$ therefore multiplies $\eta$ and $\bar\eta$ by factors between 1 and $c$.

## Question

A model of a nanotwinned copper line has twin planes normal to the current, with mean spacing $D$ = 5 nm and spread $s$ = 0.1 nm. Its electronic parameters are assumed: $k_F$ = 14 nm$^{-1}$, $\ell$ = 40 nm, $b$ = 0.01, and the free-electron mass. All rates and resistivities below are therefore those of the model.

Two groups of electrons serve as probes. The constructive probe has $k_+=10\pi/D$, so that $\theta=20\pi$. The destructive probe has $k_-=21\pi/2D$, so that $\theta=21\pi$. They keep their starting wave numbers in changes 1 to 4 and their values of $\mu$ in change 5.

In which direction, and by how much, do the two rates $W(k_\pm)$ and the excess resistivity $\Delta\rho$ respond to each of the following changes, made one at a time?

1. The spread $s$ is halved, or doubled.
2. The mean spacing $D$ is multiplied by 21/20, or by 2, at fixed $s$.
3. The squared boundary strength $S^2$ is doubled.
4. The background relaxation time $\tau_0$ is halved.
5. The line expands uniformly, as on heating by 100 K, at fixed $S$, $\tau_0$ and number of electrons.

## Answer

1. A smaller spread raises the constructive rate and lowers the destructive one; a larger spread does the reverse. Halving $s$ lowers $\Delta\rho$ by 17 %, and doubling it raises $\Delta\rho$ by 5.4 %.
2. Both increases of $D$ lower the constructive rate and raise the destructive one. They lower $\Delta\rho$ by 4.6 % and 49 %.
3. Both rates double, and $\Delta\rho$ grows by the smaller factor 1.95.
4. Neither rate changes, yet $\Delta\rho$ rises by 2.5 %.
5. Neither rate changes, nor does $\eta$. The excess $\Delta\rho$ rises with the volume, by 0.50 %.

## Prediction by reasoning

### The starting point

The parameters give $\alpha$ = 0.160 and $\rho_0$ = 1.55 × 10⁻⁸ Ω m. At normal incidence $u$ = 3.92, and (3) confines $F$ between 0.961 and 1.04. The damping falls as $\mu^2$, so oblique electrons feel stronger interference:

| Probe | $\mu$ | $u$ | $F$ |
|---|---|---|---|
| $k_+$ | 0.449 | 0.790 | 2.66 |
| $k_-$ | 0.471 | 0.870 | 0.410 |

Between $\mu=0$ and $\mu=1$ the phase runs through $k_FD/\pi$ = 22.3 periods. A probe samples one phase, whereas the resistivity collects all these periods. The predictions for the probes are therefore drawn from (2), and those for the resistivity from the phase-averaged form (5).

At the starting point $\bar\eta$ = 0.2159 and $\eta_\infty$ = 0.2308. The local exponents, from (9) and (10) below, are $\bar\gamma$ = 0.962 for the strength and $\chi=\partial\ln\bar\eta/\partial\ln s$ = 0.148 for the spread. To estimate the effect of a finite change of $\alpha$, the exponent $\bar\gamma$ is held at its starting value.

### Change 1: the spread

The spread enters (1) through $u$ alone. Differentiating (2) gives

$$\frac{\partial F}{\partial u}=\frac{1-\cosh u\cos\theta}{(\cosh u-\cos\theta)^2}. \tag{7}$$

More disorder thus lowers the rate where $\cos\theta>1/\cosh u$ and raises it where $\cos\theta<1/\cosh u$. The constructive probe belongs to the first class and the destructive probe to the second. Halving $s$ divides $u$ by 4 and drives the two factors apart, to $\coth(u_+/8)$ and $\tanh(u_-/8)$, where $u_\pm$ are the starting values. Doubling $s$ draws them toward one, to $\coth 2u_+$ and $\tanh 2u_-$.

By (3), the phase mean of the rate does not depend on $s$. The resistivity responds nevertheless, because $w$ is a convex function of $F$. When $F$ is modulated about its mean of one, the conductivity gained at the phases with $F<1$, summed over a period of $\theta$, exceeds that lost at the phases with $F>1$. Regular spacing therefore lowers $\Delta\rho$, in agreement with Rule A.

The size follows from the part of the Fermi surface on which the damping is weak. The condition $u<1$ means $\mu<\mu_c=1/(\sqrt2\,k_Fs)$, and here $\mu_c$ = 0.505. With the weight $3\mu^2$ of (4), these directions carry the fraction $\mu_c^3$ = 0.129 of the current in the metal without boundaries. Doubling $s$ divides that fraction by 8, and by Rule A it cannot multiply $\bar\eta$ by more than $\eta_\infty/\bar\eta$ = 1.069. Halving $s$ makes $u<1$ on the whole Fermi surface. The prediction is a lopsided response, with the fall on halving larger than the rise on doubling.

### Change 2: the mean spacing

The spacing enters (1) twice: through the density of planes $1/D$ and through the phase. It leaves $u$ unchanged.

Multiplying $D$ by 21/20 moves the phase of $k_+$ from $20\pi$ to $21\pi$, from the upper bound in (3) to the lower. Its rate is multiplied by $(20/21)\tanh^2(u_+/2)$, which is less than one. The phase of $k_-$ moves to $22\pi+\pi/20$, just past a constructive value, so its factor $F$ rises from the lower bound toward the upper.

Doubling $D$ moves the phases to $40\pi$ and $42\pi$. The first probe stays constructive, and its rate halves with the density of planes. The second becomes constructive, and its rate is multiplied by $\tfrac12\coth^2(u_-/2)$. This exceeds one for the present $u_-$: these electrons are reflected more often by half as many planes.

The phase is absent from (5), where $D$ acts through $\alpha\propto1/D$. Rule B then predicts that $\Delta\rho$ falls, but less than in proportion to $1/D$. The estimated factors are $(21/20)^{-\bar\gamma}$ and $2^{-\bar\gamma}$.

### Change 3: the boundary strength

The factor $F$ describes the positions of the planes and does not contain $S$. Doubling $S^2$ therefore doubles $b$, $\alpha$ and every backscattering rate. By Rule B, $\Delta\rho$ rises by a factor between 1 and 2, estimated as $2^{\bar\gamma}$. It falls short of 2 because the current shifts toward those directions in which $F/\mu$ is small.

### Change 4: the background scattering

Equation (1) does not contain $\tau_0$, so both probe rates stay the same. Halving $\tau_0$ doubles $\rho_0$ and halves $\alpha$. By Rule B, $\eta$ is multiplied by a factor between 1/2 and 1. The product $\Delta\rho=\rho_0\eta$ must then rise, by an estimated factor $2^{1-\bar\gamma}$. Stronger background scattering evens out the current among the directions, and so gives more weight to those that the boundaries reflect strongly.

### Change 5: uniform expansion

Let all lengths grow by $\lambda=1+\varepsilon$. The linear expansion coefficient of copper is 16.5 ppm/K at 293 K (compiled value, Kaye and Laby Online). Taken as constant over the interval, it gives $\varepsilon$ = 0.165 %.

At fixed $k$, the longer spacing would advance the phase at normal incidence by 0.231 rad. But the electron density falls as $\lambda^{-3}$, so $k_F$ falls as $1/\lambda$. At fixed $\mu$ the products $kD$ and $ks$ are unchanged, and with them $F$ and $W$. The parameter

$$\alpha=\frac{2\tau_0mS^2}{\hbar^3k_FD}$$

is unchanged as well, and so is $\eta$. What remains is $\rho_0\propto1/n$, which multiplies $\Delta\rho$ by $\lambda^3$.

## Calculation

The rates follow from (1) and (2). Each entry is the new rate divided by the starting rate of the same probe.

| Change | Factor in $W(k_+)$ | Factor in $W(k_-)$ |
|---|---|---|
| $s$ halved | 3.82 | 0.265 |
| $s$ doubled | 0.409 | 2.30 |
| $D$ times 21/20 | 0.134 | 5.51 |
| $D$ doubled | 1/2 | 2.98 |
| $S^2$ doubled | 2 | 2 |
| $\tau_0$ halved | 1 | 1 |
| Expansion | 1 | 1 |

The next table gives $\bar\eta$ from (5) and $\eta$ from numerical integration of (4), with all oscillations of $F$ retained. The last column is formed from $\eta$ and $\rho_0$. The starting excess is $\Delta\rho$ = 3.35 × 10⁻⁹ Ω m.

| Change | $\bar\eta$ | $\eta$ | Predicted factor in $\Delta\rho$ | Calculated factor in $\Delta\rho$ |
|---|---|---|---|---|
| None | 0.2159 | 0.2160 | 1 | 1 |
| $s$ halved | 0.1759 | 0.1782 | below 1 | 0.825 |
| $s$ doubled | 0.2278 | 0.2278 | 1 to 1.069 | 1.054 |
| $D$ times 21/20 | 0.2060 | 0.2061 | 0.954 | 0.954 |
| $D$ doubled | 0.1107 | 0.1107 | 0.513 | 0.512 |
| $S^2$ doubled | 0.4206 | 0.4209 | 1.949 | 1.948 |
| $\tau_0$ halved | 0.1107 | 0.1107 | 1.026 | 1.025 |
| Expansion | 0.2159 | 0.2160 | 1.005 | 1.005 |

Every predicted sign is confirmed. The largest relative difference between $\bar\eta$ and $\eta$ in the table is 1.3 %, and that between the four estimates made with $\bar\gamma$ and the calculated factors is 0.20 %. The fall of $\Delta\rho$ on halving the spread is more than twice its rise on doubling the spread.

The probes respond far more strongly than the resistivity to a change of spacing that shifts their phases by about $\pi$. Lengthening $D$ by one twentieth divides the rate at $k_+$ by 7.45 and multiplies that at $k_-$ by 5.51, while $\Delta\rho$ moves by 4.6 %. At the starting point, interference as a whole puts $\Delta\rho$ 6.4 % below its value for $F=1$.

## Proofs

### The rate and the interference factor

The potential conserves $k_y$, $k_z$ and spin. Energy conservation then leaves $k_x\to-k_x$ as the one transition that changes the state. For plane waves normalised on the length $L=ND$, its matrix element satisfies

$$|M|^2=\frac{S^2}{L^2}\left|\sum_{p=1}^Ne^{2ikx_p}\right|^2.$$

The density of final states near $-k_x$ is $Lm/(2\pi\hbar^2k)$. With $\mathrm E$ for the average over spacings, Fermi's golden rule gives

$$W=\frac{2\pi}{\hbar}\,\mathrm E|M|^2\,\frac{Lm}{2\pi\hbar^2k}=\frac{mS^2}{\hbar^3kD}\,F_N,\qquad F_N=\frac1N\,\mathrm E\left|\sum_pe^{2ikx_p}\right|^2.$$

This is (1) with $F_N$ in place of $F$. For one Gaussian spacing $d$,

$$\varphi=\mathrm E\,e^{2ikd}=e^{2ikD-2k^2s^2}=e^{i\theta-u}.$$

Two planes $j$ steps apart are separated by a sum of $j$ independent spacings, so their phase factor averages to $\varphi^j$. There are $N-j$ such pairs, each of which appears together with its complex conjugate. Hence

$$F_N=1+2\,\mathrm{Re}\sum_{j=1}^{N-1}\left(1-\frac jN\right)\varphi^j.$$

Since $|\varphi|<1$, the sum of $j|\varphi|^j$ converges, and the term in $j/N$ vanishes as $N\to\infty$. The geometric series that remains gives

$$F=1+2\,\mathrm{Re}\frac{\varphi}{1-\varphi}=\frac{1-|\varphi|^2}{|1-\varphi|^2}.$$

This is the first form of (2). Multiplying numerator and denominator by $e^u/2$ gives the second.

Setting $\cos\theta=\pm1$ gives the bounds in (3). The mean in (3) follows, with $C=\cosh u$, from the standard integral

$$\frac1{2\pi}\int_0^{2\pi}\frac{d\theta}{C-\cos\theta}=\frac1{\sqrt{C^2-1}},\qquad C>1. \tag{8}$$

### The resistivity

Write the distribution as $f_0+g$, where $f_0$ is the Fermi function and $f_0'$ its derivative with respect to energy. In a field $\mathcal E$ the linearised Boltzmann equation is

$$-e\mathcal Ev_xf_0'=-\frac{g(k_x)}{\tau_0}-W\,[g(k_x)-g(-k_x)].$$

The driving term is odd in $k_x$, so $g$ is odd and the bracket equals $2g$. Thus $g=e\mathcal Ev_xf_0'\,\tau_0/(1+2W\tau_0)$. By (1), $2W\tau_0=\alpha F/\mu$, so each direction keeps the fraction $w$ of the current it would carry without boundaries. That current is proportional to $v_x^2$, which gives the normalised weight $3\mu^2$ on $0\le\mu\le1$. This proves (4).

With $a=\alpha/\mu$, equation (2) gives

$$1-w=\frac{a\sinh u}{\cosh u+a\sinh u-\cos\theta}.$$

Apply (8) with $C=\cosh u+a\sinh u$, for which $C^2-1=(1+2a\coth u+a^2)\sinh^2u$. The phase mean of $1-w$ is then

$$\frac{a}{\sqrt{1+2a\coth u+a^2}}=\frac{\alpha}{\sqrt Q}.$$

Integration with the weight $3\mu^2$ gives $G$, and $1/(1+\bar\eta)=1-G$ gives (5).

### Rule A

From (5), $d\ln\bar\eta=dG/[G(1-G)]$. Since $s\,\partial u/\partial s=2u$ and the derivative of $\coth u$ is $-1/\sinh^2u$,

$$\chi=\frac{6\alpha^2}{G(1-G)}\int_0^1\frac{\mu^3u\,d\mu}{Q^{3/2}\sinh^2u}. \tag{9}$$

The integrand is positive, so $\bar\eta$ rises with $s$. As $s\to\infty$, $\coth u\to1$ and $\sqrt Q\to\mu+\alpha$. Then $1-G$ tends to $3\int_0^1\mu^3d\mu/(\mu+\alpha)$, which is (4) with $F=1$. The division

$$\frac{\mu^3}{\mu+\alpha}=\mu^2-\alpha\mu+\alpha^2-\frac{\alpha^3}{\mu+\alpha}$$

and integration term by term give (6).

### Rule B

Let $\langle\cdot\rangle$ denote the average over $\mu$ with weight $3\mu^2$, so that $\eta=1/\langle w\rangle-1$. At fixed $F$, equation (4) gives $\alpha\,\partial w/\partial\alpha=-w(1-w)$. Therefore

$$\gamma=\frac{\langle w(1-w)\rangle}{\langle w\rangle(1-\langle w\rangle)}=1-\frac{\langle w^2\rangle-\langle w\rangle^2}{\langle w\rangle(1-\langle w\rangle)}.$$

The first form is positive because $0<w<1$. The second is less than one because $w$ varies with direction and so has a positive variance. If the average also runs over $\theta$, the same steps give $0<\bar\gamma<1$. Integrating these inequalities over $\ln\alpha$ gives the bounds for a finite factor $c$. Finally, differentiating (5) with respect to $\alpha$ gives the exponent used in the estimates:

$$\bar\gamma=\frac{3\alpha}{G(1-G)}\int_0^1\frac{\mu^3(\mu+\alpha\coth u)}{Q^{3/2}}\,d\mu. \tag{10}$$